# Gravity sag of a wafer resting on an edge ring

## Result

A horizontal, isotropic wafer of radius $R$ and uniform thickness $t$ is simply supported around its rim. Its centre sags below the rim by

$$
w_0=\frac{3\rho g(1-\nu)(5+\nu)R^4}{16Et^2},
$$

where $\rho$ is the density, $g$ the gravitational acceleration, $E$ Young's modulus and $\nu$ Poisson's ratio. At distance $r$ from the centre the sag is

$$
w(r)=w_0\left(1-\frac{r^2}{R^2}\right)\left(1-\frac{1+\nu}{5+\nu}\,\frac{r^2}{R^2}\right).
$$

If $h$ is the measured height, counted upward from the rim, the height without gravity is

$$
h_0=h+w(r).
$$

The correction is therefore a profile, and $w_0$ is its value at the centre.

## Premises and conventions

The coordinate $z$ points downward from the mid-surface, and $w$ is positive downward. A prime denotes $d/dr$.

1. The material is homogeneous, isotropic and linearly elastic.
2. The wafer is thin, $t\ll R$. Normals to the mid-surface remain straight and normal to it, and the vertical normal stress is neglected in Hooke's law.
3. The sag is small compared with $t$, and slopes are small. Products of slopes are dropped from the strains.
4. The ring supports the wafer at $r=R$ without friction or clamping. Hence $w(R)=0$, the radial bending moment vanishes there, and there is no net in-plane force.
5. The weight is the only load apart from the ring reaction. Both faces are free of traction.
6. For the shape correction, the gravity-free wafer is stress-free, has a planar rim, and deviates from a plane by a height small compared with $t$. Products of its slopes with those of $w$ are also dropped.

## Proof

### Strains and bending moments

The load and the support are axisymmetric, so $w$ depends on $r$ alone. By premise 2, a point at depth $z$ moves radially by $u_r=-zw'$. The radial and circumferential strains are

$$
\varepsilon_r=\frac{\partial u_r}{\partial r}=-zw'',\qquad
\varepsilon_\theta=\frac{u_r}{r}=-z\frac{w'}{r}.
$$

Hooke's law with zero vertical normal stress gives

$$
\sigma_r=\frac{E}{1-\nu^2}(\varepsilon_r+\nu\varepsilon_\theta),\qquad
\sigma_\theta=\frac{E}{1-\nu^2}(\varepsilon_\theta+\nu\varepsilon_r).
$$

The moments per unit length are the integrals of $z\sigma_r$ and $z\sigma_\theta$ over the thickness. Since $\int_{-t/2}^{t/2}z^2\,dz=t^3/12$,

$$
M_r=-D\left(w''+\nu\frac{w'}{r}\right),\qquad
M_\theta=-D\left(\frac{w'}{r}+\nu w''\right),
$$

with the bending stiffness

$$
D=\frac{Et^3}{12(1-\nu^2)}.
$$

### Equilibrium

Let $Q=\int_{-t/2}^{t/2}\tau_{rz}\,dz$ be the transverse shear force per unit length. It follows from equilibrium, because premise 2 sets the corresponding shear strain to zero. Vertical equilibrium reads

$$
\frac1r\frac{\partial(r\tau_{rz})}{\partial r}+\frac{\partial\sigma_z}{\partial z}+\rho g=0.
$$

Integration over the thickness removes the $\sigma_z$ term, since the faces are free of traction. With $q=\rho gt$, the weight per unit area,

$$
\frac1r(rQ)'+q=0.
$$

One integration gives $rQ=-qr^2/2+C$. No point force acts at the centre, so $C=0$ and

$$
Q=-\frac{qr}{2}.
$$

Radial equilibrium reads

$$
\frac{\partial\sigma_r}{\partial r}+\frac{\partial\tau_{rz}}{\partial z}+\frac{\sigma_r-\sigma_\theta}{r}=0.
$$

Multiply by $z$ and integrate over the thickness. Integration by parts turns the middle term into $-Q$, because $\tau_{rz}=0$ on the faces. Hence

$$
M_r'+\frac{M_r-M_\theta}{r}=Q.
$$

### Equation for the deflection

Insert the moments. The terms containing $\nu$ are

$$
\nu\left(\frac{w''}{r}-\frac{w'}{r^2}+\frac{w'}{r^2}-\frac{w''}{r}\right)=0.
$$

The remaining terms give

$$
w'''+\frac{w''}{r}-\frac{w'}{r^2}=\frac{qr}{2D}.
$$

The left side is the derivative of $w''+w'/r=(rw')'/r$, so

$$
\left[\frac1r(rw')'\right]'=\frac{qr}{2D}.
$$

Integrating once, multiplying by $r$ and integrating again yields

$$
rw'=\frac{qr^4}{16D}+\frac{C_1r^2}{2}+C_2.
$$

The slope must be finite at the centre, which requires $C_2=0$. Thus

$$
w'=\frac{qr^3}{16D}+\frac{C_1r}{2}.
$$

### Rim conditions

The condition $M_r(R)=0$ becomes

$$
w''(R)+\nu\frac{w'(R)}{R}
=\frac{(3+\nu)qR^2}{16D}+\frac{(1+\nu)C_1}{2}=0,
$$

and therefore

$$
C_1=-\frac{(3+\nu)qR^2}{8(1+\nu)D}.
$$

Since $w(R)=0$, the deflection is $w(r)=-\int_r^R w'(s)\,ds$. Carrying out the integral,

$$
w(r)=\frac{q}{64D}\left[\frac{2(3+\nu)}{1+\nu}R^2(R^2-r^2)-(R^4-r^4)\right].
$$

Factor out $R^2-r^2$ and use $2(3+\nu)/(1+\nu)-1=(5+\nu)/(1+\nu)$:

$$
w(r)=\frac{q(R^2-r^2)}{64D}\left[\frac{5+\nu}{1+\nu}R^2-r^2\right].
$$

At the centre,

$$
w_0=\frac{(5+\nu)qR^4}{64(1+\nu)D}.
$$

Substitute $q=\rho gt$ and $D$, and use $1-\nu^2=(1-\nu)(1+\nu)$:

$$
w_0=\frac{(5+\nu)\rho gtR^4}{64(1+\nu)}\,
\frac{12(1-\nu)(1+\nu)}{Et^3}
=\frac{3\rho g(1-\nu)(5+\nu)R^4}{16Et^2}.
$$

Dividing $w(r)$ by $w_0$ gives the profile stated at the beginning.

The ring exerts an upward force $-Q(R)=qR/2$ per unit length. This is positive along the whole rim, so the wafer stays in contact without being held down. The total reaction, $2\pi R\,(qR/2)=\pi R^2q$, equals the weight.

### Correction of the measured shape

By premise 6, bending moments arise from changes of curvature relative to the gravity-free shape, and these changes obey the equations above. The planar rim rests on the ring all round, so the rim conditions are unchanged. Gravity lowers each point by $w(r)$, which gives $h=h_0-w(r)$ and hence $h_0=h+w(r)$. Uniform thickness makes the heights of the upper face and the mid-surface differ by a constant to the order retained. That constant cancels when heights are counted from the rim.

## Numerical illustration

Consider an isotropic model of a gallium arsenide wafer with diameter 150 mm and thickness 675 µm. The assumed material parameters are $E$ = 85 GPa, $\nu$ = 0.3 and $\rho$ = 5300 kg/m³. The gravitational acceleration is 9.81 m/s².

The radius is 75 mm, the weight per unit area is 35.1 Pa, and the bending stiffness is 2.39 N m. The formula gives a centre sag

$w_0$ = 29.5 µm.

This is 0.0438 of the thickness, below one tenth. At half the radius the sag is 20.8 µm. The model correction therefore adds 29.5 µm to the measured upward height at the centre, 20.8 µm at half the radius, and nothing at the rim.